\section*{Twisted RKKY interaction in a Rashba gas}

Two localized spins in a conducting channel interact through the electrons. Rashba coupling turns the electron spin on the way from one to the other, and the exchange between the localized spins turns with it. This guide derives that twist twice. At each \textbf{Predict}, cover the lines below it and answer first.

\subsection*{The problem and its conventions}

Free electrons of mass $m$ move in one dimension (along $x$) or in two (the $xy$ plane), with
\begin{equation}
H_0=\frac{\hbar^2k^2}{2m}+\alpha K,\qquad K=k_x\sigma_y-k_y\sigma_x,\qquad \alpha>0 .
\label{h0}
\end{equation}
In one dimension $k_y=0$. Spin 1 sits at the origin and spin 2 at $x=R>0$. Both are classical, dimensionless vectors with contact coupling
\begin{equation}
V_j=J\,(\mathbf S_j\cdot\boldsymbol\sigma)\,\delta(\mathbf r-\mathbf r_j).
\label{contact}
\end{equation}
The temperature is zero, and the energy is taken to second order in $J$. Define
\begin{equation}
k_R=\frac{m\alpha}{\hbar^2},\qquad \theta=k_RR,\qquad E=\frac{\hbar^2(q^2-k_R^2)}{2m},
\label{defs}
\end{equation}
and let $q_F$ be the value of $q$ at the Fermi energy $E_F$. The claim is
\begin{equation}
E_{12}=F(R)\big[\cos2\theta\;\mathbf S_1\cdot\mathbf S_2+\sin2\theta\,(\mathbf S_1\times\mathbf S_2)_y+(1-\cos2\theta)\,S_{1y}S_{2y}\big].
\label{claim}
\end{equation}
Here $F$ is the range function of a gas without Rashba coupling whose Fermi wavevector is $q_F$. In one dimension the claim holds for every $R>0$. In two it is the leading term for $q_FR\gg1$ and $k_R\ll q_F$. The angle $\theta$ need not be small in either case.

\subsection*{Route 1: factor the resolvent}

\textbf{Step 1: the energy formula.} Let $G=(E+i0-H_0)^{-1}$. A perturbation $V$ changes the number of states below $E$ by $-\frac1\pi\,\mathrm{Im}\,\mathrm{Tr}\ln(1-GV)$. Integrating minus this number up to $E_F$ gives the change of the grand potential. Expand the logarithm to second order and keep the terms that contain both spins:
\begin{equation}
E_{12}=-\frac1\pi\,\mathrm{Im}\int_{-\infty}^{E_F}\!dE\;J^2\,\mathrm{Tr}\big[(\mathbf S_1\cdot\boldsymbol\sigma)\,G(0,R)\,(\mathbf S_2\cdot\boldsymbol\sigma)\,G(R,0)\big].
\label{lloyd}
\end{equation}

\textbf{Predict.} What is $K^2$, and what does it do to $H_0$?

The cross terms in $K^2$ cancel because $\sigma_x$ and $\sigma_y$ anticommute, so $K^2=k^2$. The Hamiltonian becomes a completed square,
\begin{equation}
E-H_0=\frac{\hbar^2}{2m}\big[q^2-(K+k_R)^2\big].
\label{square}
\end{equation}

\textbf{Step 2: partial fractions.} Put $k_s=q-sk_R$ with $s=\pm1$. Splitting the inverse of \eqref{square}, and using $K^2=k^2$ once more in each part, gives
\begin{equation}
G=\frac1{2q}\sum_{s=\pm1}(k_s+sK)\,g_{k_s},\qquad g_a=\frac{2m}{\hbar^2}\,\frac1{a^2-k^2}.
\label{split}
\end{equation}
Each $g_a$ is the propagator of a free particle without spin-orbit coupling.

\textbf{Step 3: one dimension.} In real space $g_a(R)=-\dfrac{im}{\hbar^2a}e^{iaR}$ for $\mathrm{Im}\,a>0$, and $K=-i\sigma_y\partial_x$ multiplies it by $a\sigma_y$.

\textbf{Predict.} The two terms in \eqref{split} carry the phases $e^{i(q\mp k_R)R}$ and the factors $1\pm\sigma_y$. What do they add up to?

They are the two spin projections of one rotation:
\begin{equation}
G(R,0)=g(R)\,e^{-i\theta\sigma_y},\qquad g(R)=-\frac{im}{\hbar^2q}\,e^{iqR}.
\label{g1}
\end{equation}
For the return trip the derivative changes sign, so $G(0,R)=g(R)\,e^{+i\theta\sigma_y}$.

\textbf{Step 4: the trace.} The factor $e^{i\theta\sigma_y}(\mathbf S_2\cdot\boldsymbol\sigma)e^{-i\theta\sigma_y}$ equals $\mathbf S_2'\cdot\boldsymbol\sigma$, where $\mathbf S_2'$ is $\mathbf S_2$ rotated about $y$ by $-2\theta$:
\begin{equation}
\mathbf S_2'=\cos2\theta\,\mathbf S_2-\sin2\theta\,\hat{\mathbf y}\times\mathbf S_2+(1-\cos2\theta)\,S_{2y}\,\hat{\mathbf y}.
\label{rot}
\end{equation}
The trace is $2g^2\,\mathbf S_1\cdot\mathbf S_2'$. Since $\mathbf S_1\cdot(\hat{\mathbf y}\times\mathbf S_2)=-(\mathbf S_1\times\mathbf S_2)_y$, the bracket of \eqref{claim} appears. The angle $\theta$ does not depend on energy, so the bracket leaves the integral, and
\begin{equation}
F(R)=-\frac{2J^2}\pi\,\mathrm{Im}\int_{-\infty}^{E_F}dE\;g(R)^2.
\label{range}
\end{equation}

\textbf{Step 5: the range function.} The integrand is analytic in the upper half of the energy plane and decays there. The path may therefore come down to $q_F$ from $q_F+i\infty$. With $dE=\hbar^2q\,dq/m$,
\begin{equation}
F_1=\frac{2mJ^2}{\pi\hbar^2}\,\mathrm{Im}\int_{q_F+i\infty}^{q_F}\frac{e^{2iqR}}q\,dq
=\frac{2mJ^2}{\pi\hbar^2}\Big[\mathrm{Si}(2q_FR)-\frac\pi2\Big],
\label{f1}
\end{equation}
where $\mathrm{Si}$ is the sine integral. No step so far required large $R$ or small $k_R$.

\textbf{Step 6: two dimensions.} Equation \eqref{split} still holds. Now $g_a(R)=-\dfrac{im}{2\hbar^2}H_0^{(1)}(aR)$, and on the $x$ axis $K$ turns $H_0^{(1)}(aR)$ into $ia\,\sigma_yH_1^{(1)}(aR)$.

\textbf{Predict.} For large $aR$, how do $H_0^{(1)}(aR)$ and $iH_1^{(1)}(aR)$ compare?

Both tend to $\sqrt{2/(\pi aR)}\;e^{i(aR-\pi/4)}$. With $P_s=(1+s\sigma_y)/2$ this gives
\begin{equation}
G(R,0)\simeq g(R)\sum_s\sqrt{\frac{k_s}q}\;e^{-is\theta}P_s,\qquad
g(R)=-\frac{im}{2\hbar^2}\sqrt{\frac2{\pi qR}}\;e^{i(qR-\pi/4)}.
\label{g2}
\end{equation}
On the path that comes down to $q_F$, the factor $e^{2iqR}$ confines $q$ to a distance of order $1/R$ from $q_F$. The condition $k_R\ll q_F$ then sets the square roots to one. The sum becomes $e^{-i\theta\sigma_y}$, and Step 4 applies unchanged. Equation \eqref{range} yields
\begin{equation}
F_2\simeq-\frac{mJ^2}{2\pi^2\hbar^2R^2}\,\sin(2q_FR).
\label{f2}
\end{equation}

\subsection*{Route 2: sum over electron--hole pairs}

This route starts again from \eqref{h0} and \eqref{contact} and uses no Green function.

\textbf{Step 1: perturbation theory.} Second-order perturbation theory lifts an electron from an occupied state to an empty one and brings it back. Collect the states at each energy in the matrix
\begin{equation}
A(\mathbf r,\mathbf r';E)=\sum_n\psi_n(\mathbf r)\,\psi_n^\dagger(\mathbf r')\,\delta(E-\varepsilon_n).
\label{adef}
\end{equation}
The terms with one action of each spin are
\begin{equation}
E_{12}=2J^2\,\mathrm{Re}\!\int_{E<E_F}\!\!dE\int_{E'>E_F}\!\!dE'\;\frac{\mathrm{Tr}\big[(\mathbf S_1\cdot\boldsymbol\sigma)A(0,R;E')(\mathbf S_2\cdot\boldsymbol\sigma)A(R,0;E)\big]}{E-E'}.
\label{second}
\end{equation}

\textbf{Step 2: one dimension.} The eigenstates are plane waves with $\sigma_y=s$ and energies $\hbar^2[(k+sk_R)^2-k_R^2]/2m$.

\textbf{Predict.} Each parabola is shifted by $-sk_R$. What does the shift do to $A(R,0;E)$?

Changing the variable from $k$ to $k+sk_R$ pulls out a phase $e^{-is\theta}$:
\begin{equation}
A(R,0;E)=a(R;E)\,e^{-i\theta\sigma_y},\qquad a(R;E)=\frac{m}{\pi\hbar^2q}\cos(qR).
\label{a1}
\end{equation}
Hermitian conjugation gives $A(0,R;E)=a(R;E)\,e^{i\theta\sigma_y}$.

\textbf{Step 3: count spin flips.} Quantize along $y$, with $S_j^\pm=S_{jz}\pm iS_{jx}$. Processes without a flip contribute $2S_{1y}S_{2y}$ to the trace and carry no phase. The two flip processes carry opposite phases:
\begin{equation}
S_1^+S_2^-e^{2i\theta}+S_1^-S_2^+e^{-2i\theta}
=2\cos2\theta\,(S_{1x}S_{2x}+S_{1z}S_{2z})+2\sin2\theta\,(\mathbf S_1\times\mathbf S_2)_y .
\label{flip}
\end{equation}

\textbf{Predict.} Where does the factor $1-\cos2\theta$ in \eqref{claim} come from?

It appears when the $y$ term is written as part of $\cos2\theta\,\mathbf S_1\cdot\mathbf S_2$. That product supplies $\cos2\theta\,S_{1y}S_{2y}$, and the remainder is $(1-\cos2\theta)S_{1y}S_{2y}$. The trace is therefore $2a(R;E)\,a(R;E')$ times the bracket of \eqref{claim}.

\textbf{Step 4: the range function.} Inserting \eqref{a1} in \eqref{second} leaves
\begin{equation}
F_1=\frac{8mJ^2}{\pi^2\hbar^2}\,I,\qquad
I=\int_0^{q_F}\!dq\int_{q_F}^\infty\!dq'\,\frac{\cos(qR)\cos(q'R)}{q^2-q'^2}.
\label{double}
\end{equation}
Differentiate with respect to $q_F$. The two boundary terms join into one principal-value integral over all $q'>0$, which equals $\pi\sin(q_FR)/(2q_F)$. Hence
\begin{equation}
\frac{dI}{dq_F}=\frac{\pi\sin(2q_FR)}{4q_F}.
\label{slope}
\end{equation}

\textbf{Predict.} At which end is the constant of integration known?

It is known at $q_F\to\infty$. In the variables $q/q_F$ and $q'/q_F$ the weight $1/(q^2-q'^2)$ is absolutely integrable over its region, so the Riemann--Lebesgue lemma gives $I\to0$ as $q_FR\to\infty$. Integrating down from there,
\begin{equation}
I=\frac\pi4\Big[\mathrm{Si}(2q_FR)-\frac\pi2\Big],
\label{ires}
\end{equation}
and \eqref{double} reproduces \eqref{f1}.

\textbf{Step 5: two dimensions.} On branch $s$ the spin matrix $K/k$ equals $s$, and the energy is $\hbar^2k^2/2m+s\alpha k$. Away from $E_F$ the energy weight in \eqref{second} is a smooth function $h$. The matrix $h(H_0(\mathbf k))$ is then smooth in $\mathbf k$, because $H_0(\mathbf k)$ is a polynomial. Its Fourier transform falls faster than any power of $R$, so the leading term comes from energies near $E_F$.

For $k_R<q_F$ each branch has one Fermi circle, of radius $k_s=q-sk_R$ at $q=q_F$. Both branches have the radial slope $d\varepsilon/dk=\hbar^2q/m$.

\textbf{Predict.} Which directions of $\mathbf k$ survive in the angular integral of $e^{ik_sR\cos\varphi}$ at large $R$?

The phase is stationary at $\varphi=0$ and $\varphi=\pi$, where the spin projectors are $P_s$ and $P_{-s}$. Therefore
\begin{equation}
A\simeq\frac{m}{4\pi^2\hbar^2q}\sqrt{\frac{2\pi}R}\sum_s\sqrt{k_s}\,\Big[e^{i(k_sR-\pi/4)}P_s+e^{-i(k_sR-\pi/4)}P_{-s}\Big].
\label{stat}
\end{equation}
For $k_R\ll q_F$ replace $\sqrt{k_s}$ by $\sqrt q$, but keep $k_s$ in the phases. Relabelling $s\to-s$ in the second term gives
\begin{equation}
A(R,0;E)\simeq a\,e^{-i\theta\sigma_y},\qquad
a=\frac{m}{2\pi^2\hbar^2}\sqrt{\frac{2\pi}{qR}}\,\cos\Big(qR-\frac\pi4\Big).
\label{a2}
\end{equation}
Step 3 again supplies the bracket of \eqref{claim}.

For the range function set $q=q_F-u$ and $q'=q_F+v$, and linearize the energies. With $\psi=q_FR-\pi/4$ and a smooth cutoff at large $u+v$,
\begin{equation}
F_2\simeq-\frac{2mJ^2}{\pi^3\hbar^2R}\int_0^\infty\!\!du\int_0^\infty\!\!dv\,\frac{\cos(\psi-uR)\cos(\psi+vR)}{u+v}.
\label{corner}
\end{equation}
Write the product of cosines as half the sum of $\cos[2\psi+(v-u)R]$ and $\cos[(u+v)R]$. At fixed $t=u+v$ the second part leaves $\int\cos(tR)\,dt$, which vanishes faster than any power of $1/R$ under the cutoff. The first part leaves $\int_0^\infty\sin(tR)\,dt/t=\pi/2$. The double integral is $\pi\cos(2\psi)/(4R)$, and $\cos2\psi=\sin(2q_FR)$ reproduces \eqref{f2}.

\subsection*{Testing the small-$k_R$ limit}

Return to \eqref{g2} and keep the square roots. Let $\kappa=k_R/q_F<1$.

\textbf{Predict.} Which is hit harder by a finite $\kappa$, the $y$ coupling or the couplings in the $xz$ plane?

The $y$ coupling pairs unlike branches and acquires the factor $\sqrt{1-\kappa^2}$, so its correction starts at second order. A flip pairs a branch with itself. The coefficient of $S_{1x}S_{2x}+S_{1z}S_{2z}$ becomes $-\dfrac{mJ^2}{2\pi^2\hbar^2R^2}\,T$, with
\begin{equation}
T=\sin(2q_FR)\cos2\theta+\kappa\cos(2q_FR)\sin2\theta .
\label{beat}
\end{equation}
The twisted form keeps the first term, $T_0$. The difference $|T-T_0|$ is at most $\kappa$.

Take a model two-dimensional channel with two magnetic defects. Its assumed parameters are $m=0.05\,m_e$, $q_F=0.3$~nm$^{-1}$ and $R=40$~nm, so $q_FR=12.0$. Two assumed Rashba strengths are compared at the same $q_F$.

\begin{center}
\begin{tabular}{lcc}
 & weak & strong\\
$\alpha$ (meV nm) & 20 & 200\\
$k_R$ (nm$^{-1}$) & 0.0131 & 0.131\\
$\kappa$ & 0.0437 & 0.437\\
$2\theta$ (degrees) & 60.2 & 602\\
$T_0$ & −0.451 & 0.432\\
$T$ & −0.435 & 0.269
\end{tabular}
\end{center}

The two values of $T$ are of leading order in $1/(q_FR)$. The difference between $T$ and $T_0$ is larger in the strong case, and in both cases it stays below $\kappa$.

\subsection*{What each route assumes}

\textbf{Both routes} assume independent electrons with the Hamiltonian \eqref{h0}, contact coupling to classical spins, zero temperature, and second order in $J$. In two dimensions both also assume $q_FR\gg1$ and $k_R\ll q_F$.

\textbf{Route 1} assumes a fixed chemical potential and a resolvent that is analytic in the upper half of the energy plane. It uses $K^2=k^2$ to complete the square in \eqref{h0} and to split the resolvent. In two dimensions it takes the large-argument form of the Hankel functions.

\textbf{Route 2} assumes a filled Fermi sea and a complete set of plane-wave eigenstates. In one dimension it uses two equal parabolas shifted in opposite directions. In two dimensions it uses stationary phase on the Fermi circles, equal radial slopes on both branches, and energies linearized near $E_F$.